# Why a Thin Alloy Foil Can Lengthen During Isothermal Oxidation: verification in Python

```python
"""
Why an oxidizing foil lengthens: result under test
    e' = f g,   f = 2 h eta_o / (2 h eta_o + H eta_m)
    e  = D [h - hs ln(1 + h/hs)],   hs = H eta_m / (2 eta_o)
e: in-plane strain of the foil, e' its rate; g = D dh/dt: free lateral
growth rate of the oxide; h: oxide thickness on each face; H: metal
thickness; eta_o, eta_m: shear viscosities; h^2 = K t.
Tension is positive. Internal units: micrometre, hour, MPa.
All material parameters are rough model values.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_ivp, trapezoid
from scipy.optimize import brentq

PA_S = 1.0 / (constants.mega * constants.hour)   # Pa s -> MPa h
H = 50.0                  # metal thickness, um
K = 0.04                  # parabolic constant, um^2/h
D = 0.005                 # free lateral strain per um of new oxide
ETA_O_SI, ETA_M_SI = 1e15, 1e13
eta_o, eta_m = ETA_O_SI * PA_S, ETA_M_SI * PA_S
M_o, M_m = 4.0e5, 1.5e5   # biaxial moduli, MPa
t_end = 100.0
h_end = np.sqrt(K * t_end)
hs = H * eta_m / (2 * eta_o)


def share(h, metal=H):
    return 2 * h * eta_o / (2 * h * eta_o + metal * eta_m)


def strain_formula(h, h_cross=hs):
    return D * (h - h_cross * np.log1p(h / h_cross))


def growth_rate(h):
    return D * K / (2 * h)


def flow_stack(thick, eta, free):
    """3D incompressible Newtonian flow of bonded sublayers.
    Unknowns: common x and y rates; per layer the z flow rate and
    pressure/viscosity. Free faces, no net in-plane force."""
    n = len(thick)
    a = np.zeros((2 * n + 2, 2 * n + 2))
    b = np.zeros(2 * n + 2)
    w = thick * eta / np.sum(thick * eta)
    for i in range(n):
        z, q = 2 + i, 2 + n + i
        a[i, [0, 1, z]] = 1.0             # volume is conserved
        b[i] = 2 * free[i]
        a[n + i, z], a[n + i, q] = 2.0, -1.0   # zero normal stress
        for axis in (0, 1):               # zero net force
            a[2 * n + axis, axis] += 2 * w[i]
            a[2 * n + axis, q] -= w[i]
            b[2 * n + axis] += 2 * w[i] * free[i]
    x = np.linalg.solve(a, b)
    stress = eta * (-x[2 + n:] + 2 * (x[0] - free))
    return x[0], x[1], stress


def foil_flow(h):
    thick = np.array([h / 2, h / 2, H / 2, H / 2, h / 2, h / 2])
    eta = np.array([eta_o, eta_o, eta_m, eta_m, eta_o, eta_o])
    g = growth_rate(h)
    return flow_stack(thick, eta, np.array([g, g, 0, 0, g, g]))


# Sharing law, stress factor and signs from the 3D flow calculation
for h in (0.05, 0.25, 2.0):
    ex, ey, stress = foil_flow(h)
    g = growth_rate(h)
    assert np.isclose(ex, share(h) * g, rtol=1e-8)
    assert np.isclose(ey, ex, rtol=1e-8)
    assert np.isclose(stress[2], 6 * eta_m * share(h) * g, rtol=1e-7)
    assert np.isclose(stress[0], -6 * eta_o * (1 - share(h)) * g,
                      rtol=1e-7)
    assert stress[2] > 0 > stress[0]

# Unequal sublayers, including a shrinking one: weighted mean rate
rng = np.random.default_rng(4)
thick = rng.uniform(0.2, 3.0, 8)
eta = 10 ** rng.uniform(3, 5, 8)
free = rng.uniform(-1e-4, 3e-4, 8)
ex, ey, stress = flow_stack(thick, eta, free)
assert np.isclose(ex, np.average(free, weights=thick * eta), rtol=1e-7)
assert np.allclose(stress, 6 * eta * (ex - free), rtol=1e-6, atol=1e-7)

# Early constant lengthening rate and late full following
early_rate = D * K / (2 * hs)
assert np.isclose(foil_flow(hs / 1000)[0], early_rate, rtol=2e-3)
h_late = 1000 * hs
assert np.isclose(foil_flow(h_late)[0], growth_rate(h_late), rtol=2e-3)

# Integrated 3D flow against the closed strain formula
nodes, weights = np.polynomial.legendre.leggauss(40)
h_nodes = 0.5 * h_end * (nodes + 1)
per_um = [foil_flow(h)[0] * 2 * h / K for h in h_nodes]
strain_flow = 0.5 * h_end * np.dot(weights, per_um)
e_end = strain_formula(h_end)
assert np.isclose(strain_flow, e_end, rtol=1e-7)


def maxwell(stiffen=1.0, metal_visc=1.0):
    """Elastic-viscous foil; state is metal stress and foil strain."""
    mo, mm = M_o * stiffen, M_m * stiffen
    tau_o, tau_m = 6 * eta_o / mo, 6 * eta_m * metal_visc / mm

    def slope(h, y):
        s = y[0]
        dt = 2 * h / K
        de = (2 * mo * h * D + H * s * dt * (1 / tau_m - 1 / tau_o))
        de /= 2 * mo * h + H * mm
        return [mm * de - s * dt / tau_m, de]

    sol = solve_ivp(slope, (0, h_end), [0.0, 0.0], method="Radau",
                    rtol=1e-7, atol=[1e-7, 1e-12], dense_output=True)
    assert sol.success
    return sol


# Stiff moduli must recover the purely viscous strain
e_stiff = maxwell(stiffen=1e4).y[1, -1]
assert np.isclose(e_stiff, e_end, rtol=1e-3)
elastic = maxwell()
e_elastic = elastic.y[1, -1]


def newborn_march(steps):
    """Each new oxide layer is born stress-free and followed alone."""
    dh = h_end / steps
    sig = np.zeros(steps)
    s = e = 0.0
    tau_o, tau_m = 6 * eta_o / M_o, 6 * eta_m / M_m
    for k in range(1, steps + 1):
        dt = dh**2 * (2 * k - 1) / K
        ro, rm = 1 / (1 + dt / tau_o), 1 / (1 + dt / tau_m)
        old = 2 * dh * ro * np.sum(sig[:k] - M_o * D * dh) + H * rm * s
        de = -old / (2 * dh * k * ro * M_o + H * rm * M_m)
        sig[:k] = ro * (sig[:k] + M_o * (de - D * dh))
        s = rm * (s + M_m * de)
        e += de
    return e, s


e_march, s_march = newborn_march(4000)
# first-order time steps: agreement to one percent is expected
assert np.isclose(e_march, e_elastic, rtol=1e-2)
assert np.isclose(s_march, elastic.y[0, -1], rtol=2e-2)

# Without metal creep only a small elastic extension is left
e_no_creep = maxwell(metal_visc=1e6).y[1, -1]
assert 0 < e_no_creep < 0.02 * e_end


def power_law_strain(n, s_ref=1.0):
    """Metal creep exponent n; viscosity eta_m holds at s_ref (MPa)."""
    grid = np.linspace(1e-4, h_end, 2001)
    out = []
    for h in grid:
        g = growth_rate(h)

        def mismatch(s):
            metal = s / (6 * eta_m) * (s / s_ref) ** (n - 1)
            return metal - g + H * s / (2 * h * 6 * eta_o)

        top = 1.01 * g * 2 * h * 6 * eta_o / H
        s = brentq(mismatch, 0.0, top)
        out.append((g - H * s / (2 * h * 6 * eta_o)) * 2 * h / K)
    return trapezoid(out, grid)


assert np.isclose(power_law_strain(1), e_end, rtol=1e-5)
N_CREEP = 5
e_power = power_law_strain(N_CREEP)

# Metal consumption and lattice contraction by aluminium loss
LOSS = 0.6       # um of metal volume removed per um of oxide
LATTICE = 0.04   # linear strain per unit atomic fraction of Al
e_consumed = quad(lambda h: D * share(h, H - 2 * LOSS * h), 0, h_end)[0]
al_loss = 2 * LOSS * h_end / H
shrink = LATTICE * al_loss / h_end
e_depleted = quad(lambda h: D * share(h) - shrink * (1 - share(h)),
                  0, h_end)[0]

# Peak of the mean oxide compression with elasticity included
h_fine = np.linspace(0.002, h_end, 4000)
oxide_mean = -H * elastic.sol(h_fine)[0] / (2 * h_fine)
i_peak = np.argmin(oxide_mean)

print(f"metal thickness H = {H:.0f} um")
print(f"parabolic constant K = {K:.2f} um^2/h")
print(f"free lateral strain per oxide thickness D = {100*D:.2f} %/um")
print(f"oxide viscosity = {ETA_O_SI:.1e} Pa s")
print(f"metal viscosity = {ETA_M_SI:.1e} Pa s")
print(f"biaxial modulus, oxide = {M_o/1000:.0f} GPa")
print(f"biaxial modulus, metal = {M_m/1000:.0f} GPa")
print(f"relaxation time, oxide = {6*eta_o/M_o:.2f} h")
print(f"relaxation time, metal = {6*eta_m/M_m:.3f} h")
print(f"crossover oxide thickness h* = {hs:.3f} um")
print(f"time to reach h* = {hs**2/K:.2f} h")
print(f"early viscous lengthening rate = {100*early_rate:.4f} %/h")
for t in (1.0, 10.0, t_end):
    h = np.sqrt(K * t)
    g, f = growth_rate(h), share(h)
    s_el = elastic.sol(h)
    print(f"t = {t:.0f} h: h = {h:.3f} um, g = {100*g:.5f} %/h, "
          f"metal share f = {f:.3f}")
    print(f"  viscous: foil rate = {100*f*g:.5f} %/h, "
          f"strain = {100*strain_formula(h):.4f} %")
    print(f"  viscous stress: metal = {6*eta_m*f*g:.3f} MPa, "
          f"oxide = {-6*eta_o*(1-f)*g:.1f} MPa")
    print(f"  with elasticity: strain = {100*s_el[1]:.4f} %, metal = "
          f"{s_el[0]:.3f} MPa, oxide mean = {-H*s_el[0]/(2*h):.1f} MPa")
print(f"free lateral oxide strain at end = {100*D*h_end:.3f} %")
print(f"oxide creep strain at end = {100*(e_end-D*h_end):.4f} %")
print(f"extension of a 50 mm strip = {50*e_end:.3f} mm")
print(f"integrated 3D flow strain = {100*strain_flow:.4f} %")
for metal in (25.0, 100.0):
    e = strain_formula(h_end, metal * eta_m / (2 * eta_o))
    print(f"strain at end for H = {metal:.0f} um: {100*e:.4f} %")
for ratio in (10.0, 1000.0):
    e = strain_formula(h_end, H / (2 * ratio))
    print(f"strain at end, viscosity ratio {ratio:.0f}: {100*e:.4f} %")
print(f"strain at end without metal creep = {100*e_no_creep:.5f} %")
print(f"peak mean oxide stress = {oxide_mean[i_peak]:.0f} MPa at "
      f"h = {h_fine[i_peak]:.3f} um, t = {h_fine[i_peak]**2/K:.2f} h")
print(f"layer-by-layer elastic march strain = {100*e_march:.4f} %")
print("neglected effects: strain at end, change from viscous result")
for name, e in (("elasticity", e_elastic),
                (f"metal creep exponent {N_CREEP}, matched at 1 MPa",
                 e_power),
                ("metal consumption", e_consumed),
                ("lattice contraction by Al loss", e_depleted)):
    print(f"  {name}: {100*e:.4f} %, change {100*(e/e_end-1):+.2f} %")
print(f"metal removed per oxide thickness = {LOSS:.1f} um/um")
print(f"lattice strain per unit Al atomic fraction = {LATTICE:.2f}")
print(f"aluminium lost from the foil = {100*al_loss:.1f} at.%")
print(f"free lattice contraction at end = {100*shrink*h_end:.3f} %")
print(f"metal thinning by its own stretch = {200*e_end:.2f} %")
print("no test failed")
```

It prints:

```
metal thickness H = 50 um
parabolic constant K = 0.04 um^2/h
free lateral strain per oxide thickness D = 0.50 %/um
oxide viscosity = 1.0e+15 Pa s
metal viscosity = 1.0e+13 Pa s
biaxial modulus, oxide = 400 GPa
biaxial modulus, metal = 150 GPa
relaxation time, oxide = 4.17 h
relaxation time, metal = 0.111 h
crossover oxide thickness h* = 0.250 um
time to reach h* = 1.56 h
early viscous lengthening rate = 0.0400 %/h
t = 1 h: h = 0.200 um, g = 0.05000 %/h, metal share f = 0.444
  viscous: foil rate = 0.02222 %/h, strain = 0.0265 %
  viscous stress: metal = 3.704 MPa, oxide = -463.0 MPa
  with elasticity: strain = 0.0051 %, metal = 1.307 MPa, oxide mean = -163.3 MPa
t = 10 h: h = 0.632 um, g = 0.01581 %/h, metal share f = 0.717
  viscous: foil rate = 0.01133 %/h, strain = 0.1586 %
  viscous stress: metal = 1.889 MPa, oxide = -74.7 MPa
  with elasticity: strain = 0.1269 %, metal = 1.996 MPa, oxide mean = -78.9 MPa
t = 100 h: h = 2.000 um, g = 0.00500 %/h, metal share f = 0.889
  viscous: foil rate = 0.00444 %/h, strain = 0.7253 %
  viscous stress: metal = 0.741 MPa, oxide = -9.3 MPa
  with elasticity: strain = 0.6998 %, metal = 0.743 MPa, oxide mean = -9.3 MPa
free lateral oxide strain at end = 1.000 %
oxide creep strain at end = -0.2747 %
extension of a 50 mm strip = 0.363 mm
integrated 3D flow strain = 0.7253 %
strain at end for H = 25 um: 0.8229 %
strain at end for H = 100 um: 0.5976 %
strain at end, viscosity ratio 10: 0.2653 %
strain at end, viscosity ratio 1000: 0.9451 %
strain at end without metal creep = 0.00445 %
peak mean oxide stress = -182 MPa at h = 0.286 um, t = 2.04 h
layer-by-layer elastic march strain = 0.6999 %
neglected effects: strain at end, change from viscous result
  elasticity: 0.6998 %, change -3.52 %
  metal creep exponent 5, matched at 1 MPa: 0.8265 %, change +13.94 %
  metal consumption: 0.7287 %, change +0.47 %
  lattice contraction by Al loss: 0.6726 %, change -7.27 %
metal removed per oxide thickness = 0.6 um/um
lattice strain per unit Al atomic fraction = 0.04
aluminium lost from the foil = 4.8 at.%
free lattice contraction at end = 0.192 %
metal thinning by its own stretch = 1.45 %
no test failed
```
